# Why Elastic Relaxation Can Make a Ferroelectric Transition First Order: test program

```python
# Result under test: relaxing strain coupled to P^2 lowers the quartic Landau
# coefficient from b (all strains fixed) to B = b - 2 g.C^-1.g (all strains free),
# and the ferroelectric transition is first order when B < 0.
# Energy density: F = a P^2/2 + b P^4/4 + c P^6/6 + e.C.e/2 - (g.e) P^2 - stress.e
# P: polarization along axis 3; e = (e1, e2, e3): normal strains; C: stiffness;
# g = (q12, q12, q11): coupling; a = alpha (T - T0). All quantities are in SI units.
# The numerical side minimizes F over the allowed strains by finite differences.
import numpy as np
from scipy.optimize import brentq, minimize_scalar

alpha, T0 = 5.0e5, 600.0
b, c = 1.0e9, 4.0e9
C11, C12 = 300e9, 100e9
q11, q12 = 10e9, -4e9
C = np.full((3, 3), C12) + (C11 - C12) * np.eye(3)
g0 = np.array([q12, q12, q11])
zero = np.zeros(3)
FREE, FILM, CLAMPED = (0, 1, 2), (2,), ()


def energy(P, e, T, g=g0, stress=zero):
    landau = alpha * (T - T0) * P**2 / 2 + b * P**4 / 4 + c * P**6 / 6
    return landau + e @ C @ e / 2 - (g @ e) * P**2 - stress @ e


def relax(P, T, free, g=g0, stress=zero, start=zero):
    """Minimize over the free strains: one Newton step from central differences,
    which is exact because the energy is quadratic in strain."""
    e = np.array(start, dtype=float)
    if free:
        h = 1e-2
        steps = [h * np.eye(3)[i] for i in free]

        def f(d):
            return energy(P, e + d, T, g, stress)

        grad = np.array([(f(u) - f(-u)) / (2 * h) for u in steps])
        hess = np.array([[(f(u + v) - f(u - v) - f(v - u) + f(-u - v))
                          / (4 * h * h) for v in steps] for u in steps])
        assert np.all(np.linalg.eigvalsh((hess + hess.T) / 2) > 0)
        e[list(free)] -= np.linalg.solve(hess, grad)
    return energy(P, e, T, g, stress), e


def coefficients(free, **options):
    """Read a, B, c off the numerically relaxed energy at T0."""
    y = np.linspace(0, 1, 5)
    scale = 0.1
    values = [relax(np.sqrt(scale * t), T0, free, **options)[0] for t in y]
    k4, k3, k2, k1, _ = np.polyfit(y, values, 4)
    assert abs(k4) < 1e-6 * abs(k3)      # no eighth-order term is generated
    return 2 * k1 / scale, 4 * k2 / scale**2, 6 * k3 / scale**3


def polar_minimum(T, free, low, high):
    r = minimize_scalar(lambda P: relax(P, T, free)[0], bounds=(low, high),
                        method="bounded", options={"xatol": 1e-10})
    return r.x, r.fun


# Quartic coefficients: numerical relaxation against closed formulas
volume_part = 4 * (q11 + 2 * q12)**2 / (6 * (C11 + 2 * C12))
shape_part = 4 * (q11 - q12)**2 / (3 * (C11 - C12))
B_formula = {FREE: b - volume_part - shape_part,
             FILM: b - 2 * q11**2 / C11, CLAMPED: b}
B = {}
for condition in (FREE, FILM, CLAMPED):
    a_num, B[condition], c_num = coefficients(condition)
    assert abs(a_num) < 1.0
    assert np.isclose(B[condition], B_formula[condition], rtol=1e-7)
    assert np.isclose(c_num, c, rtol=1e-7)
assert B[FREE] < 0 < B[FILM] < B[CLAMPED]
assert np.isclose(b - 2 * g0 @ np.linalg.solve(C, g0), B[FREE], rtol=1e-7)

# Reversing the coupling reverses the strain but not the quartic correction
assert np.isclose(coefficients(FREE, g=-g0)[1], B[FREE], rtol=1e-7)
assert np.allclose(relax(0.2, T0, FREE, g=-g0)[1], -relax(0.2, T0, FREE)[1],
                   rtol=1e-7)

# Stress and misfit strain shift the quadratic coefficient only
sigma3, misfit = 100e6, -0.001
a_stress, B_stress, _ = coefficients(FREE, stress=np.array([0, 0, sigma3]))
a_misfit, B_misfit, _ = coefficients(FILM, start=np.array([misfit, misfit, 0]))
assert np.isclose(B_stress, B[FREE], rtol=1e-6)
assert np.isclose(B_misfit, B[FILM], rtol=1e-6)
assert np.isclose(a_stress, -2 * sigma3 * np.linalg.solve(C, g0)[2], rtol=1e-6)
assert np.isclose(a_misfit, -4 * misfit * (q12 - q11 * C12 / C11), rtol=1e-6)

# Partial relaxation never subtracts more than full relaxation
rng = np.random.default_rng(4)
for _ in range(200):
    m = rng.normal(size=(3, 3))
    stiffness = m @ m.T + 0.1 * np.eye(3)
    coupling = rng.normal(size=3)
    full = coupling @ np.linalg.solve(stiffness, coupling)
    partial = coupling[2]**2 / stiffness[2, 2]
    assert full > 0 and full >= partial - 1e-10

# Free crystal: locate equal energies of polar and nonpolar states
T_t = brentq(lambda T: polar_minimum(T, FREE, 0.2, 0.4)[1]
             - relax(0.0, T, FREE)[0], 602, 611, xtol=1e-9)
P_t, _ = polar_minimum(T_t, FREE, 0.2, 0.4)
assert np.isclose(T_t - T0, 3 * B[FREE]**2 / (16 * c * alpha), rtol=1e-5)
assert np.isclose(P_t**2, -3 * B[FREE] / (4 * c), rtol=1e-5)
barrier_result = minimize_scalar(lambda P: -relax(P, T_t, FREE)[0],
                                 bounds=(0.0, P_t), method="bounded",
                                 options={"xatol": 1e-10})
barrier = -barrier_result.fun
assert np.isclose(barrier, abs(B[FREE])**3 / (96 * c**2), rtol=1e-5)

# Latent heat from the temperature derivative of the minimum energies
dT = 0.01
entropy_polar = -(polar_minimum(T_t + dT, FREE, 0.2, 0.4)[1]
                  - polar_minimum(T_t - dT, FREE, 0.2, 0.4)[1]) / (2 * dT)
entropy_nonpolar = -(relax(0.0, T_t + dT, FREE)[0]
                     - relax(0.0, T_t - dT, FREE)[0]) / (2 * dT)
entropy_jump = entropy_nonpolar - entropy_polar
latent = T_t * entropy_jump
assert np.isclose(latent, T_t * alpha * P_t**2 / 2, rtol=1e-4)

# Heating limit of the polar state, and cooling limit of the nonpolar state
T_heat = T0 + B[FREE]**2 / (4 * c * alpha)


def has_polar_minimum(T):
    F = np.array([relax(P, T, FREE)[0] for P in np.arange(0.1, 0.3, 5e-4)])
    return bool(np.any((F[1:-1] < F[:-2]) & (F[1:-1] < F[2:])))


assert has_polar_minimum(T_heat - 0.05) and not has_polar_minimum(T_heat + 0.05)
small = 1e-3
assert relax(small, T0 + 0.1, FREE)[0] > relax(0.0, T0 + 0.1, FREE)[0]
assert relax(small, T0 - 0.1, FREE)[0] < relax(0.0, T0 - 0.1, FREE)[0]

# Film and fully clamped crystal: continuous onset at T0
onset = {}
for condition in (FILM, CLAMPED):
    for T in (T0 + 0.01, T0 + 1, T0 + 10):
        F = [relax(P, T, condition)[0] for P in np.linspace(0, 0.5, 201)]
        assert np.argmin(F) == 0 and np.all(np.diff(F) > 0)
    onset[condition], _ = polar_minimum(T0 - 0.1, condition, 0.0, 0.05)
    assert np.isclose(onset[condition]**2, alpha * 0.1 / B[condition], rtol=5e-3)
P_free_below, _ = polar_minimum(T0 - 0.1, FREE, 0.2, 0.4)

# Spontaneous strain, energy balance, and softening by the frozen strain
strain = relax(P_t, T_t, FREE)[1]
volume_Q = (q11 + 2 * q12) / (3 * (C11 + 2 * C12))
shape_Q = (q11 - q12) / (3 * (C11 - C12))
Q11, Q12 = volume_Q + 2 * shape_Q, volume_Q - shape_Q
assert np.allclose(strain, np.array([Q12, Q12, Q11]) * P_t**2, rtol=1e-7)
elastic_cost = strain @ C @ strain / 2
coupling_energy = -(g0 @ strain) * P_t**2
assert np.isclose(elastic_cost, -coupling_energy / 2, rtol=1e-7)


def frozen_curvature(T):
    return (energy(small, strain, T) + energy(-small, strain, T)
            - 2 * energy(0.0, strain, T)) / small**2


T_frozen = brentq(frozen_curvature, T0, T0 + 500)
assert np.isclose(T_frozen - T0, (b - B[FREE]) * P_t**2 / alpha, rtol=1e-4)

# Coupling strength at which the free transition changes order
critical_factor = np.sqrt(b / (b - B[FREE]))


def polar_wins_above_T0(factor):
    F = [relax(P, T0 + 0.01, FREE, g=factor * g0)[0]
         for P in np.linspace(0, 0.3, 301)]
    return int(np.argmin(F)) > 0


assert not polar_wins_above_T0(0.99 * critical_factor)
assert polar_wins_above_T0(1.01 * critical_factor)

print(f"alpha = {alpha:.3e} J m/(C^2 K)")
print(f"T0 = {T0:.1f} K")
print(f"clamped quartic b = {b:.4e} J m^5/C^4")
print(f"sixth-order c = {c:.4e} J m^9/C^6")
print(f"C11 = {C11/1e9:.1f} GPa")
print(f"C12 = {C12/1e9:.1f} GPa")
print(f"q11 = {q11:.3e} J m/C^2")
print(f"q12 = {q12:.3e} J m/C^2")
print(f"subtraction, volume mode = {volume_part:.4e} J m^5/C^4")
print(f"subtraction, shape mode = {shape_part:.4e} J m^5/C^4")
print(f"subtraction, free crystal = {b-B[FREE]:.4e} J m^5/C^4")
print(f"subtraction, film = {b-B[FILM]:.4e} J m^5/C^4")
print(f"B, free crystal = {B[FREE]:.4e} J m^5/C^4")
print(f"B, film = {B[FILM]:.4e} J m^5/C^4")
print(f"critical coupling factor = {critical_factor:.4f} (dimensionless)")
print(f"free crystal: transition temperature = {T_t:.3f} K")
print(f"free crystal: transition minus T0 = {T_t-T0:.3f} K")
print(f"free crystal: polarization jump = {P_t:.4f} C/m^2")
print(f"free crystal: polarization jump = {P_t*100:.2f} microC/cm^2")
print(f"free crystal: heating limit minus T0 = {T_heat-T0:.3f} K")
print(f"free crystal: barrier at transition = {barrier/1e3:.3f} kJ/m^3")
print(f"free crystal: entropy jump = {entropy_jump/1e3:.3f} kJ/(m^3 K)")
print(f"free crystal: latent heat = {latent/1e6:.3f} MJ/m^3")
print(f"Q11 = {Q11:.5f} m^4/C^2")
print(f"Q12 = {Q12:.5f} m^4/C^2")
print(f"strain e3 at transition = {strain[2]*100:.4f} percent")
print(f"strain e1 = e2 at transition = {strain[0]*100:.4f} percent")
print(f"coupling energy at transition = {coupling_energy/1e3:.1f} kJ/m^3")
print(f"elastic cost at transition = {elastic_cost/1e3:.1f} kJ/m^3")
print(f"net elastic gain = {-(coupling_energy+elastic_cost)/1e3:.1f} kJ/m^3")
print(f"frozen-strain instability minus T0 = {T_frozen-T0:.2f} K")
print(f"P at T0 - 0.1 K, clamped = {onset[CLAMPED]:.5f} C/m^2")
print(f"P at T0 - 0.1 K, film = {onset[FILM]:.5f} C/m^2")
print(f"P at T0 - 0.1 K, free crystal = {P_free_below:.5f} C/m^2")
print(f"applied tensile stress along axis 3 = {sigma3/1e6:.1f} MPa")
print(f"shift of a = 0 by this stress, free = {-a_stress/alpha:.2f} K")
print(f"film misfit strain = {misfit*100:.2f} percent")
print(f"shift of a = 0 by this misfit, film = {-a_misfit/alpha:.2f} K")
print("all assertions hold")
```

Running it gives:

```
alpha = 5.000e+05 J m/(C^2 K)
T0 = 600.0 K
clamped quartic b = 1.0000e+09 J m^5/C^4
sixth-order c = 4.0000e+09 J m^9/C^6
C11 = 300.0 GPa
C12 = 100.0 GPa
q11 = 1.000e+10 J m/C^2
q12 = -4.000e+09 J m/C^2
subtraction, volume mode = 5.3333e+06 J m^5/C^4
subtraction, shape mode = 1.3067e+09 J m^5/C^4
subtraction, free crystal = 1.3120e+09 J m^5/C^4
subtraction, film = 6.6667e+08 J m^5/C^4
B, free crystal = -3.1200e+08 J m^5/C^4
B, film = 3.3333e+08 J m^5/C^4
critical coupling factor = 0.8730 (dimensionless)
free crystal: transition temperature = 609.126 K
free crystal: transition minus T0 = 9.126 K
free crystal: polarization jump = 0.2419 C/m^2
free crystal: polarization jump = 24.19 microC/cm^2
free crystal: heating limit minus T0 = 12.168 K
free crystal: barrier at transition = 19.773 kJ/m^3
free crystal: entropy jump = 14.625 kJ/(m^3 K)
free crystal: latent heat = 8.908 MJ/m^3
Q11 = 0.04800 m^4/C^2
Q12 = -0.02200 m^4/C^2
strain e3 at transition = 0.2808 percent
strain e1 = e2 at transition = -0.1287 percent
coupling energy at transition = -2245.0 kJ/m^3
elastic cost at transition = 1122.5 kJ/m^3
net elastic gain = 1122.5 kJ/m^3
frozen-strain instability minus T0 = 153.50 K
P at T0 - 0.1 K, clamped = 0.00707 C/m^2
P at T0 - 0.1 K, film = 0.01224 C/m^2
P at T0 - 0.1 K, free crystal = 0.27957 C/m^2
applied tensile stress along axis 3 = 100.0 MPa
shift of a = 0 by this stress, free = 19.20 K
film misfit strain = -0.10 percent
shift of a = 0 by this misfit, film = 58.67 K
all assertions hold
```
